**Elastic energy of a stressed oxide film**

The program evaluates $U=\sigma^2h/M$, where $U$ is the stored energy per unit area, $\sigma$ the equal in-plane stress magnitude, $h$ the film thickness and $M$ the biaxial modulus. For 0.3 GPa, 100 nm and 87 GPa it gives 0.103 J/m². It asserts that this formula and the energy released by a flat, straight debond agree with solutions of the three-dimensional Hooke equations for three Poisson ratios. By minimizing the energy of a two-layer plate, it also tests the wafer energy and the stress change on heating. Numerical integration tests the corrections for a linear stress profile and a strain-dependent modulus. Among the neglected effects sized for a blanket film, the stress change on heating by 100 K is the largest, at −13 % of the stored energy. The output also shows that stresses of 0.25 and 0.35 GPa give 0.072 and 0.141 J/m².

## Program and output

```python
"""Stored elastic energy of a stressed oxide film on a silicon wafer.

Result under test: U = sigma^2 h / M per unit area, where
  sigma = equal in-plane film stress (GPa, tension positive),
  h     = film thickness (nm),
  M     = biaxial modulus E/(1-nu) of the film (GPa).
Since 1 GPa nm = 1 J/m^2, energies per area come out in J/m^2.
The program also sizes effects left out of this formula.
"""
import numpy as np
from scipy.constants import e as elementary_charge
from scipy.integrate import quad
from scipy.optimize import brentq

# Given data
thickness = 100.0          # nm
stress = 0.3               # GPa, magnitude; the oxide is compressive
modulus = 87.0             # GPa, biaxial

# Rough values for thermal oxide on a (100) silicon wafer, except
# the strain coefficient b, which is only illustrative: silica under
# equal biaxial strain has b of about 12 to 14, a correction near +3 %
poisson = 0.17
wafer_thickness = 775.0e3  # nm
wafer_modulus = 180.0      # GPa, biaxial
alpha_wafer = 2.9e-6       # 1/K, mean over the heating interval
alpha_film = 0.5e-6        # 1/K
heating = 100.0            # K above room temperature
stress_variation = 0.1     # GPa, linear profile: mean +- this value
strain_coefficient = 5.0   # illustrative b in tangent modulus M(1 + b strain)
modulus_slope = 2.0e-4     # 1/K, relative rise of film modulus

# Derived formulas
strain = stress / modulus
density = stress**2 / modulus             # GPa = 1000 MJ/m^3
energy = density * thickness              # J/m^2
debond = 0.5 * (1 + poisson) * energy
force = stress * thickness                # N/m
wafer_energy = 4 * force**2 / (wafer_modulus * wafer_thickness)


def stiffness(young, nu):
    """Isotropic stiffness matrix for the three normal components."""
    lame = young * nu / ((1 + nu) * (1 - 2 * nu))
    shear = young / (2 * (1 + nu))
    return lame * np.ones((3, 3)) + 2 * shear * np.eye(3)


# Three-dimensional Hooke's law: stored energy and debond release
for nu in (0.0, poisson, 0.35):
    matrix = stiffness(modulus * (1 - nu), nu)
    stresses = np.array([-stress, -stress, 0.0])
    strains = np.linalg.solve(matrix, stresses)
    stored = 0.5 * stresses @ strains * thickness
    assert np.isclose(stored, energy, rtol=1e-10)
    # After debonding: x and z free of stress, strain along y unchanged
    free = [0, 2]
    released = np.zeros(3)
    released[1] = strains[1]
    released[free] = np.linalg.solve(
        matrix[np.ix_(free, free)], -matrix[free, 1] * strains[1])
    left = 0.5 * released @ matrix @ released * thickness
    assert np.isclose(stored - left, 0.5 * (1 + nu) * energy, rtol=1e-10)


def relax_plate(film_natural, wafer_natural):
    """Minimize two-layer plate energy over stretch and curvature.

    Arguments are stress-free strains of the layers. Returns the mean
    film stress (GPa) and film and wafer energies (J/m^2).
    """
    nodes, weights = np.polynomial.legendre.leggauss(4)
    z_wafer = 0.5 * nodes
    ratio = thickness / wafer_thickness
    z_film = 0.5 + 0.5 * ratio * (nodes + 1)
    z = np.concatenate([z_wafer, z_film])
    cost = np.concatenate([
        0.5 * weights * wafer_thickness * wafer_modulus,
        0.5 * weights * thickness * modulus])
    natural = np.repeat([wafer_natural, film_natural], 4)
    design = np.column_stack([np.ones(8), z])
    root = np.sqrt(cost)
    fit = np.linalg.lstsq(design * root[:, None], natural * root,
                          rcond=None)[0]
    elastic = design @ fit - natural
    parts = cost * elastic**2
    mean_stress = np.sum(cost[4:] * elastic[4:]) / thickness
    return mean_stress, parts[4:].sum(), parts[:4].sum()


# Choose the misfit so that the relaxed film carries the given stress
unit_stress = relax_plate(1e-3, 0.0)[0]
misfit = 1e-3 * (-stress / unit_stress)
cold_stress, film_part, wafer_part = relax_plate(misfit, 0.0)
assert np.isclose(cold_stress, -stress, rtol=1e-8)
assert np.isclose(film_part, energy, rtol=1e-5)
# The formula drops terms of relative order film/wafer thickness
assert np.isclose(wafer_part, wafer_energy, rtol=1e-3)

# Heating: silicon expands more and unloads the compressed oxide
stress_drop = modulus * (alpha_wafer - alpha_film) * heating
hot_stress = relax_plate(misfit + alpha_film * heating,
                         alpha_wafer * heating)[0]
assert np.isclose(hot_stress - cold_stress, stress_drop, rtol=1e-3)
hot_energy = (stress - stress_drop)**2 * thickness / modulus
thermal_change = hot_energy / energy - 1

# Linear stress profile through the film
profile_change = stress_variation**2 / (3 * stress**2)
profile_energy = quad(
    lambda s: (stress + stress_variation * (2 * s - 1))**2 / modulus,
    0, 1)[0] * thickness
assert np.isclose(profile_energy / energy - 1, profile_change, rtol=1e-8)


# Strain-dependent modulus at the same compressive stress
def nonlinear_stress(x):
    return modulus * (x + 0.5 * strain_coefficient * x**2)


end_strain = brentq(lambda x: nonlinear_stress(x) + stress, -0.02, 0.0,
                    xtol=1e-15)
nonlinear_energy = quad(lambda x: 2 * nonlinear_stress(x),
                        0, end_strain)[0] * thickness
nonlinear_change = nonlinear_energy / energy - 1
first_order = 2 * strain_coefficient * strain / 3
# The remainder is of second order in b times strain, about 2e-4
assert abs(nonlinear_change - first_order) < 5e-4

stiffening_change = modulus_slope * heating
changes = {
    "heating, stress change": thermal_change,
    "linear stress profile": profile_change,
    "strain-dependent modulus": nonlinear_change,
    "modulus rise on heating": stiffening_change,
    "energy in wafer": wafer_energy / energy,
}
largest = max(changes, key=lambda name: abs(changes[name]))
assert round(energy, 2) == 0.10

print(f"Film thickness: {thickness:.0f} nm")
print(f"Film stress magnitude: {stress:.2f} GPa")
print(f"Film biaxial modulus: {modulus:.0f} GPa")
print(f"In-plane strain magnitude: {100 * strain:.4f} %")
print(f"Energy density: {1000 * density:.4f} MJ/m^3")
print(f"Stored energy per area: {energy:.4f} J/m^2")
per_nm2 = energy * 1e-18 / elementary_charge
print(f"Stored energy per area, converted: {per_nm2:.3f} eV/nm^2")
print(f"Value with a mistaken factor 1/2: {energy / 2:.4f} J/m^2")
for trial in (0.25, 0.35):
    value = trial**2 * thickness / modulus
    print(f"Stored energy at {trial:.2f} GPa: {value:.4f} J/m^2")
print(f"Poisson ratio (rough): {poisson:.2f}")
print(f"Energy released by straight debond: {debond:.4f} J/m^2")
print(f"Debond release / stored energy: {debond / energy:.3f}")
print(f"Wafer thickness (rough): {wafer_thickness / 1000:.0f} um")
print(f"Wafer biaxial modulus (rough): {wafer_modulus:.0f} GPa")
print(f"Film force per width: {force:.1f} N/m")
print(f"Elastic energy in wafer: {wafer_energy:.2e} J/m^2")
print(f"Silicon expansion (rough): {alpha_wafer * 1e6:.1f} ppm/K")
print(f"Oxide expansion (rough): {alpha_film * 1e6:.1f} ppm/K")
print(f"Heating above room temperature: {heating:.0f} K")
print(f"Fall of compressive stress: {stress_drop:.4f} GPa")
print(f"Stored energy when heated: {hot_energy:.4f} J/m^2")
print(f"Stress variation (rough): +-{stress_variation:.2f} GPa")
print(f"Strain coefficient b (illustrative): {strain_coefficient:.0f}")
print(f"Modulus slope (rough): {100 * modulus_slope:.2f} %/K")
print("Neglected effects relative to stored film energy:")
for name, change in changes.items():
    print(f"  {name}: {100 * change:+.3f} %")
print(f"Largest neglected effect: {largest}")
print("tests ok")
```

It prints:

```
Film thickness: 100 nm
Film stress magnitude: 0.30 GPa
Film biaxial modulus: 87 GPa
In-plane strain magnitude: 0.3448 %
Energy density: 1.0345 MJ/m^3
Stored energy per area: 0.1034 J/m^2
Stored energy per area, converted: 0.646 eV/nm^2
Value with a mistaken factor 1/2: 0.0517 J/m^2
Stored energy at 0.25 GPa: 0.0718 J/m^2
Stored energy at 0.35 GPa: 0.1408 J/m^2
Poisson ratio (rough): 0.17
Energy released by straight debond: 0.0605 J/m^2
Debond release / stored energy: 0.585
Wafer thickness (rough): 775 um
Wafer biaxial modulus (rough): 180 GPa
Film force per width: 30.0 N/m
Elastic energy in wafer: 2.58e-05 J/m^2
Silicon expansion (rough): 2.9 ppm/K
Oxide expansion (rough): 0.5 ppm/K
Heating above room temperature: 100 K
Fall of compressive stress: 0.0209 GPa
Stored energy when heated: 0.0895 J/m^2
Stress variation (rough): +-0.10 GPa
Strain coefficient b (illustrative): 5
Modulus slope (rough): 0.02 %/K
Neglected effects relative to stored film energy:
  heating, stress change: -13.436 %
  linear stress profile: +3.704 %
  strain-dependent modulus: +1.172 %
  modulus rise on heating: +2.000 %
  energy in wafer: +0.025 %
Largest neglected effect: heating, stress change
tests ok
```
